# Turn-on delay of a laser diode swept through threshold

**The model.** A GaAs laser diode has $n$ carriers and a mean number $y$ of photons in one mode. Four steps change them:

- Pumping, net of spontaneous recombination, raises $n$ at a constant rate $r$.
- Stimulated emission adds photons at the rate $G(n-n_{tr})\,y$, where $n_{tr}$ is the carrier number at transparency.
- Photons leave at the rate $\kappa y$, and all of them count as output.
- Spontaneous emission feeds the mode at a constant rate $s$.

The drain of carriers by stimulated emission is left out of the ramp. The net growth rate of $y$ is $a=G(n-n_{th})$ with $n_{th}=n_{tr}+\kappa/G$. Put $t=0$ at the static threshold $n=n_{th}$. Then

$$\frac{dy}{dt}=\alpha t\,y+s,\qquad \alpha=Gr .$$

The diode is held at transparency until $y$ is steady at $y_i=s/\kappa$. The ramp then starts, at $t_i=-\kappa/\alpha$.

**The numbers.** These parameters are assumed: $G$ = 5000 s⁻¹, $r$ = 10¹⁷ s⁻¹, $\kappa$ = 0.5 ps⁻¹ and $s$ = 1 ps⁻¹. They give $\alpha$ = 500 ns⁻² and $t_i$ = -1000 ps.

Turn-on means an output of 1 mW. The photon energy is assumed equal to the band gap, 1.42 eV at 300 K (compiled value, Wing 2021). Dividing the output by the photon energy and by $\kappa$ gives the take-off level $y_*$ = 8790 photons.

**Question.** How long after the start of the ramp does the diode turn on?

## A wrong attempt

*This attempt is wrong. Read it to find the line that fails.*

1. Below threshold $a<0$, so the photon number is damped.
2. Treat $y$ as a steady-state intermediate and set $dy/dt=0$ all the way to threshold: $y=-s/(\alpha t)$.
3. This expression diverges as $t\to0^-$. It reaches $y_*$ at $t_w=-s/(\alpha y_*)$ = −0.228 ps.
4. So take-off sits at the static threshold, and the delay from the start of the ramp is $t_w-t_i$ = 999.8 ps. **(Wrong.)**

> **Pause and predict.** Without solving the rate equation, find the largest slope $dy/dt$ that it permits for $t\le0$.

## The symptom

The photon number starts positive, and at $y=0$ its slope would be $s>0$, so $y$ stays positive. For $t\le0$ the term $\alpha t\,y$ is therefore zero or negative, and

$$\frac{dy}{dt}\le s .$$

The attempt breaks this bound. Its curve has slope $s/(\alpha t^2)$, which at $t_w$ equals $\alpha y_*^2/s$ = 3.86 × 10⁴ ps⁻¹. The bound is 1 ps⁻¹.

The bound also limits the photon number at threshold:

$$y(0)\le y_i+s|t_i| .$$

The right-hand side is 1002 photons, less than $y_*$. The diode cannot have turned on by $t=0$.

## The faulty line

Line 2 is at fault. Setting $dy/dt=0$ requires $y$ to follow its moving steady state, but the relaxation rate $|a|=\alpha|t|$ falls to zero at threshold. The sign change of $a$ marks where stimulated emission begins to exceed the loss. It does not mark where $y$ becomes large.

> **Pause and predict.** Switch the source off. A few photons enter at a time $t_{in}<0$ and decay until $t=0$. When are they back at their starting number?

## The mended derivation

### Step 1: the entry-exit relation

Take a slow variable $x$ with $dx/dt=\varepsilon f(x)$, $f>0$, and a fast one with $dy/dt=a(x)\,y$. Let $a$ change once from negative to positive as $x$ rises. Dividing the two equations and integrating gives

$$\ln\frac{y_{out}}{y_{in}}=\frac1\varepsilon\int_{x_{in}}^{x_{out}}\frac{a(x)}{f(x)}\,dx .$$

A small positive $y_{in}$ is regained when

$$\int_{x_{in}}^{x_{out}}\frac{a(x)}{f(x)}\,dx=0 .$$

To reach another fixed level $y_*$, the integral must equal $\varepsilon\ln(y_*/y_{in})$. This tends to zero with $\varepsilon$, so the same condition locates the exit in the slow limit.

For the diode, $x=n-n_{th}$, $\varepsilon f=r$ and $a=Gx$. The logarithm becomes

$$\frac{G}{2r}\left(x_{out}^2-x_{in}^2\right),$$

which vanishes at $x_{out}=-x_{in}$, or $t_{out}=-t_{in}$. That answers the question: decay before threshold is repaid by an equal time of growth after it. Without a source, photons present at the start of the ramp would regain their number at $t$ = 1000 ps.

> **Pause and predict.** Switch the source on again. Will take-off come earlier or later than this mirror time?

### Step 2: add the source

Multiply the rate equation by $e^{-\alpha t^2/2}$:

$$\frac{d}{dt}\left(y\,e^{-\alpha t^2/2}\right)=s\,e^{-\alpha t^2/2}.$$

Integration from $t_i$ gives

$$y(t)=y_i\,e^{\alpha(t^2-t_i^2)/2}+s\,e^{\alpha t^2/2}\int_{t_i}^{t}e^{-\alpha u^2/2}\,du .$$

The first term is the entry-exit behaviour of the initial photons. The second adds up photons emitted at all later times $u$. Those emitted at $u<0$ regain their number at $-u$, so emission close to threshold has little decay to repay. Take-off comes earlier than the mirror time.

### Step 3: find the take-off

Let both $|t_i|$ and $t$ be large compared with $\alpha^{-1/2}$, which is 44.7 ps here. The integral then approaches the full Gaussian value $\sqrt{2\pi/\alpha}$. The initial photons drop out when $y_i\,e^{-\alpha t_i^2/2}$ is small compared with $s\sqrt{2\pi/\alpha}$. Here $\alpha t_i^2/2$ = 250, and the condition holds. Thus

$$y(t)\approx s\sqrt{\frac{2\pi}{\alpha}}\;e^{\alpha t^2/2}.$$

> **Pause and predict.** Set $y=y_*$ and solve for $t$ before reading on.

$$\boxed{\,t_*\approx\sqrt{\frac{2}{\alpha}\,\ln\frac{y_*}{s\sqrt{2\pi/\alpha}}}\,}$$

The logarithm must be positive, so the formula needs $y_*>s\sqrt{2\pi/\alpha}$. Here the right-hand side is 112 photons, and the condition is met.

## The size of the error

The formula gives $t_*$ = 132 ps. Solving $y(t)=y_*$ numerically with the full expression of Step 2 gives 132 ps.

| | Wrong attempt | Mended derivation |
|---|---|---|
| Take-off relative to static threshold (ps) | -0.2 | 132.1 |
| Delay from start of ramp (ps) | 999.8 | 1132.1 |

The wrong attempt places turn-on 132 ps too early, which is 11.7 percent of the mended delay. At the static threshold the mode holds about $s\sqrt{\pi/(2\alpha)}$ = 56.0 photons. By take-off the ramp has put $rt_*$ = 1.32 × 10⁷ carriers above $n_{th}$.

The omitted carrier drain can now be compared with the pumping. At take-off stimulated emission uses $(\kappa+\alpha t_*)\,y_*$ carriers per unit time, which is 4.98 percent of $r$.

## Check yourself

Reduce $s$ to one tenth and keep everything else in the boxed formula fixed. Does take-off move by a factor of ten?

**Answer.** No. The source stands inside the logarithm, so $t_*^2$ grows by $(2/\alpha)\ln 10$. Take-off moves from 132 ps to 163 ps after threshold. The faulty steady-state expression would instead move its crossing closer to $t=0$, from −0.228 ps to −0.0228 ps. A weaker source delays the real take-off, while the wrong attempt keeps it pinned to the static threshold.